# Black contacts and the one percent thickness of a gray slab

## Definitions and conventions

A slab of thickness $L$ conducts heat by phonons that share one speed $v$ and one mean free path $\Lambda$. Scattering is isotropic and the state is steady. The heat capacity per volume $C$ is constant, which requires a small temperature difference. Positions $x$ are measured in mean free paths, so the slab occupies $0<x<N$ with $N=L/\Lambda$, and $\mu$ is the cosine of the angle to the $x$ axis.

Let $\phi(x,\mu)$ be the energy of the phonons moving along $\mu$, expressed as the temperature at which equilibrium phonons would carry that energy. The local temperature, the heat flux $q$ and a second moment are

$$T=\tfrac12\int_{-1}^{1}\phi\,d\mu,\qquad q=CvH,\quad H=\tfrac12\int_{-1}^{1}\mu\phi\,d\mu,\qquad K=\tfrac12\int_{-1}^{1}\mu^2\phi\,d\mu .$$

The contacts are black: they absorb every arriving phonon and emit isotropically at $T_1$ (at $x=0$) and $T_2<T_1$ (at $x=N$). The resistance per area is $R=(T_1-T_2)/q$, so the contact temperatures are those of the *emitted* phonons. The transport equation is

$$\mu\,\frac{\partial\phi}{\partial x}=T-\phi,\qquad \phi(0,\mu>0)=T_1,\quad \phi(N,\mu<0)=T_2. \tag{1}$$

Deep in a thick slab $T$ is linear, and (1) is solved by $\phi=T-\mu T'$. Since $\tfrac12\int\mu^2d\mu=\tfrac13$, this gives $H=-T'/3$. Restoring the length unit yields the bulk conductivity $k=Cv\Lambda/3$.

Define $g$ by $R=(L+g\Lambda)/k$. Because $k/\Lambda=Cv/3$,

$$N+g=\frac{Rk}{\Lambda}=\frac{T_1-T_2}{3H}. \tag{2}$$

The excess over the bulk resistance $L/k$ is $g/N$. The question is when it falls below 0.01.

## An exact expression for the contact term

Averaging (1) over $\mu$ gives $dH/dx=0$. Multiplying by $\mu$ first gives $dK/dx=-H$, because the isotropic term integrates to zero. Hence $K(0)-K(N)=HN$.

Exchanging the two contacts shows that $\phi(N-x,-\mu)=T_1+T_2-\phi(x,\mu)$, so $K(N)=(T_1+T_2)/3-K(0)$. Therefore $3HN=6K(0)-T_1-T_2$, and (2) becomes

$$3Hg=T_1-T_2-3HN=2\,[T_1-3K(0)].$$

Let $\psi(\mu)=T_1-\phi(0,-\mu)$, for $0<\mu<1$, be the deficit of the phonons returning to the hot contact. Then

$$K(0)=\frac{T_1}{3}-\frac12\int_0^1\mu^2\psi\,d\mu,\qquad H=\frac12\int_0^1\mu\psi\,d\mu,$$

$$g=2\,\frac{\int_0^1\mu^2\psi\,d\mu}{\int_0^1\mu\psi\,d\mu}. \tag{3}$$

The contact term is twice the mean cosine of the returning deficit, weighted by flux.

## A lower bound for every thickness

Set $T=T_1$ for $x<0$ and $T=T_2$ for $x>N$. A phonon seen at $x$ last scattered, or was emitted, a distance $s$ back along its path, with probability density $e^{-s}$. Inside the slab, therefore,

$$T(x)=\tfrac12\int_{-1}^1d\mu\int_0^\infty ds\,e^{-s}\,T(x-\mu s).$$

Solve this by iteration, starting from a profile that does not increase with $x$. Averaging over shifts preserves that property and keeps $T$ between $T_2$ and $T_1$, so resetting the outer values preserves it too. The iteration converges because a random walker eventually leaves a finite slab. Thus $T$ does not increase with $x$, and

$$\psi(\mu)=T_1-\int_0^\infty T(\mu s)\,e^{-s}ds$$

does not decrease with $\mu$: steeper phonons return from greater, colder depth.

Under the normalized weight $2\mu\,d\mu$ the mean of $\mu$ is $2/3$. Two functions that both rise with $\mu$ have a non-negative covariance, so the ratio in (3) is at least $2/3$ and $g\ge 4/3$. Every slab with $N<133.3$ thus has an excess above 1%.

The value $4/3$ is reached in the ballistic limit, where $\psi$ is constant. For small $N$, the scattered fraction of the emitted flux is $\int_0^1 2\mu\,(N/\mu)\,d\mu=2N$ to first order, and half of it returns. Then $H=\tfrac14(T_1-T_2)(1-N)$, and (2) gives $g=\tfrac43+\tfrac N3$ to that order.

## The half-space problem

In a thick slab each wall has its own boundary layer. Near the hot wall let $\theta(x)=(T_1-T)/(3H)$, the deficit in units of the bulk gradient. It obeys

$$\theta(x)=\tfrac12\int_0^\infty E_1(|x-x'|)\,\theta(x')\,dx',\qquad E_1(x)=\int_0^1\frac{d\mu}{\mu}e^{-x/\mu},$$

and tends to $x+z_0$, where $z_0$ is the extrapolation length.

Put $\theta=0$ for $x<0$, and call the right-hand side there $b(x)$; it decays at least as fast as $e^{x}$ as $x\to-\infty$. Let $G(s)=\int_0^\infty\theta e^{-sx}dx$ and $B(s)=\int_{-\infty}^0 b\,e^{-sx}dx$. The kernel has the transform $\int_0^1d\mu/(1-\mu^2s^2)$, so for $0<\mathrm{Re}\,s<1$

$$G(s)\left[1-\int_0^1\frac{d\mu}{1-\mu^2s^2}\right]=-B(s).$$

The bracket equals $-s^2W(s)/3$, with

$$W(s)=3\int_0^1\frac{\mu^2\,d\mu}{1-\mu^2s^2},\qquad W(ik)=\frac{3}{k^2}\left(1-\frac{\arctan k}{k}\right).$$

(From here to the end of this section $k$ is a wave number.) Hence $s^2GW=3B$. $W$ has cuts on the real axis at $|s|\ge1$ and no zeros off them: for complex $s^2$ the imaginary part of the integrand has one sign, and for real $s^2<1$ the integrand is positive.

Factorize $W(s)=W_+(s)W_+(-s)$ with

$$\ln W_+(s)=\frac{s}{\pi}\int_0^\infty\frac{\ln W(ik)}{k^2+s^2}\,dk,\qquad \mathrm{Re}\,s>0. \tag{4}$$

This is the Poisson integral for a function whose real part on the imaginary axis is $\tfrac12\ln W$, so the two factors multiply to $W$ there. For $\mathrm{Re}\,s<0$ define $W_+(s)=W(s)/W_+(-s)$. This continues $W_+$ across the imaginary axis, and the result is analytic and free of zeros everywhere off the cut $s\le-1$. Rearranged, the equation reads

$$s^2G(s)W_+(s)=\frac{3B(s)}{W_+(-s)}.$$

The left side is analytic for $\mathrm{Re}\,s>0$ and the right side for $\mathrm{Re}\,s<1$, so together they form one entire function. At large $s$, $W_+\simeq\sqrt3/s$ and $G\simeq\theta(0)/s$, so the left side tends to $\sqrt3\,\theta(0)$; the right side is bounded in the same way. A bounded entire function is constant. As $s\to0$, $G\simeq1/s^2$ and $W_+\to1$, so the constant is 1:

$$G(s)=\frac{1}{s^2W_+(s)},\qquad \theta(0)=\frac1{\sqrt3}.$$

For small $s$, (4) gives $W_+=1-z_0s+\dots$, hence $G=1/s^2+z_0/s+\dots$, which is the transform of $x+z_0$, with

$$z_0=-\frac1\pi\int_0^\infty\frac{dk}{k^2}\,\ln\!\left[\frac{3}{k^2}\left(1-\frac{\arctan k}{k}\right)\right]=0.710446$$

by numerical quadrature. The other singularities of $G$ lie on the cut $s\le-1$, so the remaining part of $\theta$ decays at least as fast as $e^{-x}$.

## Joining the two walls

Write the half-space deficit distribution as $x+z_0-\mu-t(x,\mu)$, where $t$ is the transient. The deficit vanishes for phonons entering at $x=0$, so $t(0,\mu)=z_0-\mu$ for $\mu>0$. For the slab take

$$D(x,\mu)=x+z_0-\mu-t(x,\mu)+t(N-x,-\mu).$$

Phonons entering at $x=0$ have $D=t(N,-\mu)$. Those entering at $x=N$, where $\mu<0$, have

$$D=N+z_0-\mu-t(N,\mu)+(z_0+\mu)=N+2z_0-t(N,\mu).$$

Both leftover terms concern phonons heading back to the wall that caused the transient. They average it over depths beyond $N$ and are of order $e^{-N}$. Since $T$ is an average of incoming values, errors of this size at the boundary stay of this size inside. The transients carry no flux, because their flux is constant and vanishes at depth. A deficit of unit slope corresponds to $3H=1$, so (2) gives

$$R=\frac{L}{k}\left[1+\frac{2z_0}{N}+O(e^{-N})\right],\qquad g\to2z_0=1.42089. \tag{5}$$

The first correction is thus also the last one in powers of $1/N$.

Solving (1) by discrete ordinates, with 40 Gauss directions in each half-range, shows the whole course: $g=1.3364$, $1.3561$, $1.4093$ and $1.4209$ for $N=0.01$, $0.1$, $1$ and $10$. The contact term changes by less than 7% between the ballistic and diffusive limits.

## The threshold and its conventions

The bound excludes $N<133.3$, and above that value the exponential term in (5) is negligible. The excess is therefore below 1% only if

$$N>100\times1.42089=142.09 .$$

Adding the ballistic and diffusive resistances, which amounts to $g=4/3$, would give 133.3.

If the 1% is instead the contacts' share of the *total* resistance, then $g/(N+g)<0.01$ and $N>99g=140.67$.

A larger change follows if temperatures are taken just inside the slab. Each wall jump, $3H\theta(0)$, is then left out, $g$ becomes $2z_0-2/\sqrt3=0.266$, and the threshold drops to 26.6.

Contacts that are not black raise it. Let a diffuse contact absorb a fraction $\varepsilon$ and reflect the rest isotropically. Its outgoing phonons have the level $T_J=\varepsilon T_1+(1-\varepsilon)T_b$, where $T_b$ is the flux-weighted level of the arriving ones, and $H=(T_J-T_b)/4$. Then $T_J-T_b=\varepsilon(T_1-T_b)$, so $T_1-T_J=4H(1/\varepsilon-1)$. Between the levels $T_J$ the slab behaves as if its contacts were black. Dividing by $3H$ and counting two faces,

$$g=2z_0+\frac83\left(\frac1\varepsilon-1\right)$$

for a thick slab. With $\varepsilon=0.5$, $g=4.088$ and the threshold is 409 mean free paths.

## Numbers for indium phosphide

Rough typical values for InP near 300 K are $k=70$ W/(m K), $C=1.5$ MJ/(m³ K) and $v=3000$ m/s. The gray mean free path is

$$\Lambda=\frac{3k}{Cv}=\frac{3\times70}{1.5\times10^6\times3000}\ \text{m}=46.7\ \text{nm},$$

and the threshold thickness is $142.09\,\Lambda=6.63$ µm. There the bulk resistance is 94.7 m²K/GW and the two contacts add 0.947 m²K/GW. A 1 µm film has $N=21.43$ and an excess of $1.42089/21.43=6.63\%$, which raises its resistance from 14.29 to 15.23 m²K/GW. These figures assign the sound speed to the whole heat capacity, although about half of it belongs to slow optical modes. Counting only the acoustic half of $C$ would double $\Lambda$ to 93 nm and the gray threshold to about 13 µm.

The single mean free path is a serious simplification for a real crystal. Consider a Debye spectrum with $\Lambda(\omega)=\tfrac13\Lambda(\omega_m/\omega)^2$ up to the cutoff $\omega_m$, where $k$, $C$ and $v$ are held fixed. Discrete ordinates for this spectrum, with black contacts, give an excess of 8.3% at 6.63 µm, and the excess falls to 1% only near 370 µm, about 8000 gray mean free paths. The reason is that heat capacity ($\propto\omega^2$ if every mode has its classical value, which is only roughly true at 300 K) times free path ($\propto\omega^{-2}$) is constant, so equal frequency intervals carry equal parts of $k$. Modes with $\Lambda(\omega)>L$ then carry a fraction $(3N)^{-1/2}$, or 4.8% at $N=142$, and modes with somewhat shorter paths lose part of their contribution as well. The loss falls roughly as $N^{-1/2}$, not as $1/N$. This spectrum is itself a model, without the other processes that limit long-wavelength phonons, but it shows that 6.63 µm is no design rule for InP.

Other neglected effects are also comparable with 1%. Contacts with $\varepsilon=0.5$ move the gray threshold to 19.1 µm. For $10^{18}$ cm⁻³ electrons with a rough mobility of 2500 cm²/Vs, the Wiedemann–Franz law with the Lorenz number of a degenerate gas gives 0.29 W/(m K), or 0.42% of $k$. At 300 K these electrons are only partly degenerate, so this is an estimate of the size: the true Lorenz number depends on how they scatter. If $k\propto1/T$, an error of 3 K in the mean temperature changes the bulk resistance by 1%, as much as both black contacts do at the threshold. The conductivity of InP falls somewhat faster than $1/T$ near 300 K; for $k\propto T^{-1.5}$ about 2 K is enough.

Numerical values quoted here were computed with a short program.
